\section*{Planar Hall Correction of Low-Field Harmonic Torque Measurements}

\section{Problem}

A Hall bar carries a heavy-metal layer under a thin ferromagnet whose easy axis is the film normal $z$. A current $I_0\sin\omega t$ flows along $x$, and the Hall voltage is read along $y$. The magnet is a single domain with unit magnetization $\mathbf m$, close to $p\hat{\mathbf z}$ with $p=\pm1$. Its effective anisotropy field, demagnetization included, is $B_k$.

The current exerts two torques on the magnet. Write $s=\sin\omega t$ and describe the torques by effective fields:
\begin{equation}
\mathbf B_{\rm cur}=s\left[D\,(\hat{\mathbf y}\times\mathbf m)+F\,\hat{\mathbf y}\right].
\label{eq:torques}
\end{equation}
Here $D$ is the damping-like field and $F$ the field-like field, both at peak current. $F$ includes the Oersted field. The Hall resistance is
\begin{equation}
R=R_A m_z+2R_P m_xm_y,\qquad \xi=\frac{R_P}{R_A}.
\label{eq:hall}
\end{equation}
The first term is the anomalous Hall effect. The second is the planar Hall effect, $R_P\sin^2\theta\sin2\varphi$ in polar angles. Its amplitude can be found separately by rotating the magnetization in the film plane with a strong field.

Let $V_1$ be the coefficient of $\sin\omega t$ in the Hall voltage and $V_2$ that of $\cos2\omega t$. A small in-plane field $B$ is swept first along $x$ (label $L$), then along $y$ (label $T$). Each sweep gives one ratio, taken at zero field:
\begin{equation}
h=\frac{\partial V_2/\partial B}{\partial^2V_1/\partial B^2}.
\label{eq:ratio}
\end{equation}
A device with $p=+1$, $B_k=1000$ mT, $R_A=0.80\ \Omega$, $\xi=0.30$ and $I_0=1.50$ mA gives $V_2$ slopes of 2.16 nV/mT along $x$ and 0.24 nV/mT along $y$. The $V_1$ curvature is $-1.20$ nV/mT$^2$ in both sweeps, so
\[
h_L=-1.80\ \text{mT},\qquad h_T=-0.20\ \text{mT}.
\]
(a) Estimate $D$ and $F$ by scaling. (b) Find them with planar Hall mixing included. (c) For which $\xi$ does the method fail, and what information is then missing?

\section{First estimate by scaling}

An applied field tilts the magnet by an angle of order $B/B_k$, and the current adds a tilt of order $D/B_k$. Since $m_z$ falls as half the square of the tilt, the cross term changes it by about $BD/B_k^2$. The voltage is this change times $I_0R_A$, and one more factor $1/2$ comes from $s^2=(1-\cos2\omega t)/2$. Hence
\[
\left|\frac{\partial V_2}{\partial B}\right|\sim\frac{I_0R_AD}{2B_k^2},\qquad
\left|\frac{\partial^2V_1}{\partial B^2}\right|\sim\frac{I_0R_A}{B_k^2},
\]
and the ratio is about $D/2$. The sweep along $y$ does the same for $F$. The estimates are
\[
D\sim2|h_L|=3.6\ \text{mT},\qquad F\sim2|h_T|=0.4\ \text{mT}.
\]

The planar term can be sized in the same way. In a sweep along $x$, the applied field supplies $m_x\sim B/B_k$ and the field-like torque supplies $m_y\sim F/B_k$. The resistance changes by $2R_PBF/B_k^2$, which is $2\xi F/D$ times the anomalous change. In the sweep along $y$ the roles of $D$ and $F$ are exchanged, so the planar term is equivalent to a field $2\xi D$. With the estimated $D$ this is $0.6\times3.6\approx2.2$ mT, over five times the 0.4 mT that was to be read as $F$. The estimate is therefore not consistent with its own neglect of the planar effect. Scaling also suggests trouble when $2\xi$ is of order one, but it cannot say whether anything becomes singular.

\section{Exact solution of the low-field problem}

``Exact'' here refers to the inversion: the signals are kept to leading order in the fields divided by $B_k$, and the resulting equations are solved without expanding in $\xi$.

\subsection{Tilt of the magnet}

The drive frequency is taken to be far below the magnetic resonance, so $\mathbf m$ follows the equilibrium $\mathbf m\times\mathbf B_{\rm eff}=0$. Because $\hat{\mathbf y}\times\mathbf m=(m_z,0,-m_x)$,
\begin{equation}
\mathbf B_{\rm eff}=
\left(B_x+sDm_z,\; B_y+sF,\; B_km_z-sDm_x\right).
\label{eq:beff}
\end{equation}
Parallel vectors have equal component ratios, so $m_x/m_z$ and $m_y/m_z$ equal the corresponding ratios of $\mathbf B_{\rm eff}$. To first order in the small fields we set $m_z=p$ and drop the product $Dm_x$:
\begin{equation}
m_x=\frac{B_x+psD}{B_k},\qquad m_y=\frac{B_y+sF}{B_k}.
\label{eq:tilt}
\end{equation}
The damping-like field points along $p\hat{\mathbf x}$ and reverses with the magnet; the field-like one does not.

This order is sufficient. The Hall resistance near $p\hat{\mathbf z}$ is quadratic in the tilts, so a second-order correction to a tilt changes $R$ only at third order. In particular, a dependence of the torque fields on the tilt does not alter the leading zero-field slopes.

\subsection{The two harmonics}

Normalization gives $m_z=p[1-(m_x^2+m_y^2)/2]$ to second order. Equation~\eqref{eq:hall} becomes
\begin{equation}
R=pR_A\left[1-\frac{m_x^2+m_y^2}{2}\right]+2R_Pm_xm_y .
\label{eq:quadratic}
\end{equation}
From \eqref{eq:tilt}, with $p^2=1$,
\begin{align*}
B_k^2(m_x^2+m_y^2)&=B_x^2+B_y^2+2s(pDB_x+FB_y)+s^2(D^2+F^2),\\
B_k^2m_xm_y&=B_xB_y+s(FB_x+pDB_y)+s^2pDF.
\end{align*}
Write $R=R_0+sR_1+s^2R_2$. The first two coefficients are
\begin{align}
R_0&=pR_A\left[1-\frac{B_x^2+B_y^2}{2B_k^2}\right]+\frac{2R_PB_xB_y}{B_k^2},
\label{eq:r0}\\
R_1&=\frac{(-R_AD+2R_PF)B_x+p(-R_AF+2R_PD)B_y}{B_k^2},
\label{eq:r1}
\end{align}
while $R_2$ does not depend on the applied field. The voltage is $I_0sR$. Its part $I_0s^3R_2$ adds a constant to $V_1$, which leaves the curvature unchanged. Its part $I_0s^2R_1$ gives $V_2=-I_0R_1/2$. Therefore
\begin{equation}
V_2=\frac{I_0R_A}{2B_k^2}
\left[(D-2\xi F)B_x+p(F-2\xi D)B_y\right],
\label{eq:v2}
\end{equation}
and along either axis
\begin{equation}
\frac{\partial^2V_1}{\partial B^2}=-\frac{pI_0R_A}{B_k^2}.
\label{eq:curvature}
\end{equation}

\subsection{Inversion}

Dividing the slopes by the curvature removes $I_0$, $R_A$ and $B_k$:
\[
h_L=-\frac p2(D-2\xi F),\qquad h_T=-\frac12(F-2\xi D).
\]
Define the uncorrected fields $a=-2ph_L$ and $b=-2h_T$. Then
\begin{equation}
a=D-2\xi F,\qquad b=F-2\xi D .
\label{eq:ab}
\end{equation}
Adding $2\xi b$ to $a$ cancels $F$ and leaves $(1-4\xi^2)D$. Adding $2\xi a$ to $b$ cancels $D$ in the same way. For $4\xi^2\ne1$,
\begin{equation}
\begin{aligned}
D&=\frac{a+2\xi b}{1-4\xi^2}=-\frac{2(ph_L+2\xi h_T)}{1-4\xi^2},\\
F&=\frac{b+2\xi a}{1-4\xi^2}=-\frac{2(h_T+2\xi ph_L)}{1-4\xi^2}.
\end{aligned}
\label{eq:result}
\end{equation}
If both lock-in readings are root-mean-square values, their ratio is unchanged and $D$ and $F$ still refer to peak current. Reversing the sign convention of the second harmonic reverses both fields.

For the device, $a=3.60$ mT, $b=0.40$ mT and $1-4\xi^2=0.64$:
\begin{align*}
D&=\frac{3.60+0.60\times0.40}{0.64}=6.0\ \text{mT}=60\ \text{Oe},\\
F&=\frac{0.40+0.60\times3.60}{0.64}=4.0\ \text{mT}=40\ \text{Oe}.
\end{align*}

\subsection{Where the inversion fails}

The matrix that takes $(D,F)$ to $(a,b)$ is
\[
M=\begin{pmatrix}1&-2\xi\\-2\xi&1\end{pmatrix},\qquad \det M=1-4\xi^2 .
\]
Its eigenvectors follow from the sum and difference of \eqref{eq:ab}:
\begin{equation}
a+b=(1-2\xi)(D+F),\qquad a-b=(1+2\xi)(D-F).
\label{eq:modes}
\end{equation}
At $\xi=1/2$ the sum $D+F$ disappears from the data. What remains is $a=-b=D-F$, one number for two unknowns. At $\xi=-1/2$ the difference is lost and $a=b=D+F$. These are the two values at which the low-field method fails.

For example, at $\xi=1/2$ the pairs $(D,F)=(6,4)$ and $(3,1)$ mT both give $a=2.0$ mT and $b=-2.0$ mT. Another sweep direction does not help, because \eqref{eq:v2} becomes proportional to $(D-F)(B_x-pB_y)$.

The cause is visible in the first harmonic. For a field at azimuth $\delta$, put $B_x=B\cos\delta$ and $B_y=B\sin\delta$ in \eqref{eq:r0}. Since $2\cos\delta\sin\delta=\sin2\delta$,
\begin{equation}
\frac{\partial^2V_1}{\partial B^2}
=-\frac{pI_0R_A}{B_k^2}\left(1-2p\xi\sin2\delta\right).
\label{eq:azimuth}
\end{equation}
For $\xi=1/2$ and $p=1$ this vanishes at $\delta=45^\circ$. Along that diagonal the loss of anomalous Hall resistance is cancelled by the gain of planar Hall resistance, and the Hall surface is flat to second order. More precisely, the quadratic part of \eqref{eq:quadratic} is then the perfect square $-R_A(m_x-m_y)^2/2$, which no shift along the diagonal can change, wherever it starts. When $D=F$, the current tilts the magnet along this diagonal, so the slope of $V_2$ is zero for every in-plane sweep. Zero curvature along one azimuth is not enough by itself: for $\xi=0.8$ the curvature vanishes near $\delta=19^\circ$, but the quadratic form is then a saddle, and a current-driven tilt along that azimuth still gives slopes in the $x$ and $y$ sweeps. For $p=-1$ the flat diagonal and the damping-like field both reflect, and $D=F$ is again the hidden pair.

Beyond $|\xi|=1/2$ the matrix is invertible again. Neglecting the correction can reverse a sign on either side of the singularity. If $D=F$ and $\xi>1/2$, then $a=(1-2\xi)D$ is opposite to $D$. At $\xi=0.3$, the pair $(D,F)=(6,3)$ mT gives $b=3.0-3.6=-0.6$ mT, opposite to $F$.

\subsection{What a larger field can recover}

At $|\xi|=1/2$ the singularity is confined to the zero-field slopes. To see this, keep the applied field to all orders and the torques to first order. Let $u=B/B_k<1$ and $c=\sqrt{1-u^2}$. Equilibrium means $\mathbf B_{\rm eff}=\lambda\mathbf m$. Without current, $\lambda=B_k$ and the magnetization component along the field is $u$, with $m_z=pc$.

For a sweep along $x$, the first-order changes due to the current satisfy
\begin{align*}
psDc&=u\,\delta\lambda+B_k\,\delta m_x,\\
sF&=B_k\,\delta m_y,\\
B_k\,\delta m_z-sDu&=pc\,\delta\lambda+B_k\,\delta m_z .
\end{align*}
The last line gives $\delta\lambda=-psDu/c$. The first then gives $B_k\delta m_x=psD(c+u^2/c)=psD/c$. Constant length requires $u\,\delta m_x+pc\,\delta m_z=0$, so $\delta m_z=-suD/(c^2B_k)$. The change of resistance is $R_A\delta m_z+2R_Pu\,\delta m_y$, and $V_2$ is $-I_0/2$ times its coefficient of $s$:
\begin{equation}
V_2^{(x)}=\frac{I_0R_Au}{2B_k}\left[\frac D{c^2}-2\xi F\right].
\label{eq:finite-x}
\end{equation}

For a sweep along $y$, $\mathbf m=(0,u,pc)$ before the current acts. The $z$ equation gives $\delta\lambda=0$, so $\delta m_x=psDc/B_k$ and $\delta m_y=sF/B_k$. Constant length gives $\delta m_z=-psuF/(cB_k)$. Now the planar term changes by $2R_Pu\,\delta m_x$, and
\begin{equation}
V_2^{(y)}=\frac{pI_0R_Au}{2B_k}\left[\frac Fc-2\xi Dc\right].
\label{eq:finite-y}
\end{equation}

At $\xi=1/2$ the two brackets have determinant $c^{-3}-c$. For small $u$ this is $(1+3u^2/2)-(1-u^2/2)=2u^2$: zero in the low-field limit, but positive at any finite $u<1$. At 300 mT the determinant is 0.198. Solving the full equilibrium there with $(D,F)=(6,4)$ mT and inverting the two brackets returns 6.00 and 4.00 mT. This recovery assumes that $D$ and $F$ do not themselves change with the magnetization angle, that the anisotropy field stays equal to $B_km_z$, and that $B_k$ and $I_0R_A$ are known. The zero-field ratios need neither $B_k$ nor $I_0R_A$, and they are unaffected by a smooth angular dependence of the torques or by higher-order terms in the out-of-plane anisotropy. They do require that the film have no anisotropy within its plane: at $\xi=0.3$, an added field $0.05B_km_x$ along $x$ would lower the extracted $F$ from 4.0 to about 3.8 mT. The finite-field recovery is more sensitive to the form of the anisotropy: an additional out-of-plane field $0.05B_km_z(1-m_z^2)$ would change the recovered values to about 5.4 and 3.4 mT.

For $|\xi|>1/2$ the zero-field inversion works, but the one at a single finite field can fail. Its determinant is $c^{-3}-4\xi^2c$, which vanishes at $c^2=1/(2|\xi|)$. For $\xi=0.8$ this happens near 610 mT.

\section{Comparison of the estimate and the solution}

\subsection{Size of the correction}

The scaling estimate gives 60\% of the corrected $D$ and 10\% of the corrected $F$. It has the right order of magnitude for the first field and not for the second. The reason is the near cancellation $F-2\xi D=4.0-3.6=0.4$ mT. If $F$ were $-4.0$ mT with $D$ unchanged, the uncorrected fields would be 8.4 and $-7.6$ mT, both too large in magnitude. The error thus depends on the relative sign of the torques.

One might correct the estimate once, using $D\approx a+2\xi b$ and $F\approx b+2\xi a$. This gives 3.84 and 2.56 mT. By \eqref{eq:result} each is the fraction $1-4\xi^2=0.64$ of the solution. The missing denominator represents the mutual feedback: an error in $F$ enters $D$ with weight $2\xi$ and returns to $F$ with the same weight. Repeated substitution gives the geometric series $1+4\xi^2+(4\xi^2)^2+\dots$, which converges for $|\xi|<1/2$. The scaling argument found the coupling $2\xi$; solving both equations together turns it into a sharp singularity.

The readings in the problem were generated with $D=6$ and $F=4$ mT by solving $\mathbf m\times\mathbf B_{\rm eff}=0$ at 32 phases of the current, without the small-tilt expansion. The same test was made for $\xi=-0.3,0.1,0.3,0.8$, both signs of $p$, and the pairs $(6,4)$, $(6,-4)$ and $(-2,5)$ mT. Equation~\eqref{eq:result} returned the input fields within about 0.003 mT.

\subsection{Errors near the singularity}

Let $a$ and $b$ have independent noise of standard deviation $\sigma$. The variances add in \eqref{eq:result}, so
\begin{equation}
\sigma_D=\sigma\,\frac{\sqrt{1+4\xi^2}}{|1-4\xi^2|}.
\label{eq:noise}
\end{equation}
The condition number of $M$, the ratio of its larger to its smaller singular value, is $(1+2|\xi|)/|1-2|\xi||$ by \eqref{eq:modes}. With $\sigma=0.05$ mT held fixed:
\begin{center}
\begin{tabular}{ccc}
$\xi$ & condition number & $\sigma_D$ (mT)\\
0.10 & 1.5 & 0.05\\
0.30 & 4.0 & 0.09\\
0.45 & 19 & 0.35\\
0.49 & 99 & 1.8
\end{tabular}
\end{center}

An error in $\xi$ is systematic. Differentiate \eqref{eq:ab} at fixed readings, with a prime for $d/d\xi$:
\[
D'=2F+2\xi F',\qquad F'=2D+2\xi D'.
\]
Eliminating $F'$ gives
\begin{equation}
\frac{dD}{d\xi}=\frac{2(F+2\xi D)}{1-4\xi^2}.
\label{eq:sensitivity}
\end{equation}
Here it is $2(4.0+3.6)/0.64\approx24$ mT per unit $\xi$. Using $\xi=0.31$ instead of 0.30 raises $D$ to 6.25 mT and $F$ to 4.28 mT. This exceeds the assumed random noise in $D$, so the planar amplitude deserves as much care as the second harmonic.

\subsection{The model beside a real device}

The parameters are rough values for a Pt/Co/AlO$_x$ Hall bar, 5 $\mu$m wide, with 3 nm of Pt and 0.6 nm of Co, at a peak density of $10^7$ A/cm$^2$. Torque fields of a few mT at this density are of a realistic size; their signs here are chosen. The ratio $\xi=0.30$ is also chosen, to make the mixing large; values reported for this stack are nearer 0.1, where the same torques would give $a=5.2$ and $b=2.8$ mT, or 87\% and 70\% of the true fields. All current is assigned to the Pt. If the Co carried the same density at fixed total current, the density in the Pt would fall by the factor $3.0/3.6$. The extracted fields would not change, but the fields per unit Pt current density would be 20\% larger. The Oersted field of the Pt has magnitude 0.19 mT and must be removed from $F$, with its sign, to isolate the spin-orbit part.

Other departures can be sized one at a time, relative to the inputs of 6 and 4 mT:

\begin{itemize}
\item \emph{Fit window.} A straight-line fit to $V_2$ and a parabola to $V_1$ over $\pm100$ mT give 6.07 and 4.07 mT, errors of 1.2\% and 1.7\%, because higher powers of $B/B_k$ enter the fits.

\item \emph{Azimuth.} Turning both sweep axes by $2^\circ$ from $x$ toward $y$ gives 6.14 and 3.95 mT; the opposite sense gives 5.89 and 4.08 mT. The slopes mix, and by \eqref{eq:azimuth} the two curvatures change in opposite directions.

\item \emph{Anomalous Nernst effect.} A vertical temperature gradient adds $Nm_x\cos2\omega t$ to the voltage. Its slope $N/B_k$ is equivalent to a shift $2NB_k/(I_0R_A)$ of $a$. A rough gradient of 0.045 K/$\mu$m and a coefficient of 0.3 $\mu$V/K give $N\approx68$ nV and a shift of 0.11 mT. Unlike the rest of the model, this gradient supposes that the Co carries the same current density as the Pt; it is the $2\omega$ amplitude at the base of the Co, produced by the Co's own Joule heat flowing down to the substrate. The average over the Co thickness is half as large, and the Pt shunts the resulting voltage, so the shift is an upper estimate for this heat source. With positive sign and the full 0.11 mT, the results become 6.18 and 4.11 mT. Reversing $p$ does not separate this signal, since neither it nor the torque slope along $x$ depends on $p$.

\item \emph{Heating.} Let $B_k$ fall by a fraction $\epsilon$ at peak current, following $s^2$. Then $B_k^{-2}$ gains the factor $1+2\epsilon s^2$. Projection multiplies the $V_1$ curvature by $1+3\epsilon/2$ and the $V_2$ slope by $1+2\epsilon$, so both fields are overestimated by $\epsilon/2$. For a rough warming of 0.9 K and a loss of 0.3\% per kelvin, this is 0.14\%. If $R_A$ and $R_P$ also fall with temperature, by a common fraction $\epsilon'$ at peak current, both fields shift the other way, by $-\epsilon'/4$.
\end{itemize}

The quasi-static assumption is safe for a drive in the kilohertz range, since the resonance lies near 28 GHz for $g=2$. The correction \eqref{eq:result} further assumes that \eqref{eq:hall}, with one value of $R_P$, describes current-driven and field-driven tilts alike, and that no other current-dependent Hall signal enters $V_2$. The model cannot show that this holds in a given stack, and any failure is amplified as $|\xi|$ approaches $1/2$; for large $\xi$ the corrected fields should be compared with an independent method. The single-domain assumption is also not secure: a real film may nucleate reversed domains within the sweep. The parabola in $V_1$ is then lost, and \eqref{eq:result} does not apply. That effect is not sized here; the sweep must stay in the range where $V_1$ is reversible. The remaining values are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Anisotropy field Bk = 1000 mT; R_A = 0.80 ohm
Planar ratio xi = 0.30; R_P = 0.24 ohm
Peak current density = 1.0e+07 A/cm2
Width = 5.0 um; Pt = 3.0 nm; Co = 0.6 nm
Peak current, all in Pt = 1.50 mA
Input D = 6.00 mT; input F = 4.00 mT
V2 slope along x = 2.160 nV/mT
V2 slope along y = 0.240 nV/mT
V1 curvature along x = -1.200 nV/mT2
V1 curvature along y = -1.200 nV/mT2
Ratio h_L = -1.800 mT; h_T = -0.200 mT
Uncorrected a = 3.600 mT; b = 0.400 mT
Determinant 1-4xi^2 = 0.640
Corrected D = 6.000 mT = 60.0 Oe
Corrected F = 4.000 mT = 40.0 Oe
If F = -4.0 mT: a = 8.399 mT; b = -7.600 mT
Noise assumed in a and in b = 0.050 mT
xi = 0.10: condition number = 1.50; noise in D = 0.053 mT
xi = 0.30: condition number = 4.00; noise in D = 0.091 mT
xi = 0.45: condition number = 19.00; noise in D = 0.354 mT
xi = 0.49: condition number = 98.99; noise in D = 1.768 mT
dD/dxi = 23.75 mT per unit xi
With xi too large by 0.01: D = 6.251 mT; F = 4.276 mT
xi = 0.5, (D,F) = (6,4) mT: a = 2.000, b = -2.000 mT
xi = 0.5, (D,F) = (3,1) mT: a = 2.000, b = -2.000 mT
xi = 0.5, field 300 mT: determinant = 0.198
  recovered D = 6.00 mT; F = 4.00 mT
Fit window +-100 mT: D = 6.071 mT; F = 4.067 mT
Azimuth error 2 deg: D = 6.137 mT; F = 3.945 mT
Rough resistivity = 30 uohm cm; Co conductivity = 20 W/(m K)
Rough Nernst coefficient = 0.3 uV/K
Gradient in Co, 2w amplitude = 0.045 K/um
Nernst voltage N = 67.5 nV; shift of a = 0.112 mT
With Nernst voltage: D = 6.176 mT; F = 4.106 mT
Oxide = 100 nm, 1.4 W/(m K); silicon = 150 W/(m K)
Peak warming = 0.94 K; Bk loss = 0.3 %/K
Heating bias of D and F = 0.14 %
Oersted field magnitude from Pt = 0.188 mT
Resonance frequency for g = 2: 28.0 GHz
\end{verbatim}
